# Why Lognormal Breakdown Lifetimes Cannot Hold at Every Gate Area: verification in Python

```python
"""Result under test: if survival scales with area as S_r(t) = S(t)**r
(weakest link), a lognormal lifetime at one area excludes a lognormal
lifetime at every other area; a Weibull lifetime keeps its form.
Symbols: r area ratio, z = (ln t - ln median)/sigma, Q(z) normal upper tail,
cumulative hazard = -ln S, beta Weibull slope. Times are in seconds.
Example: rough values for a thin HfO2/SiO2 gate stack under voltage stress.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import log_ndtr, ndtr, ndtri
from scipy.stats import gamma, kstwobign, weibull_min

# Inputs
test_area_um2 = 100.0
chip_area_cm2 = 0.01
median_test = 1000.0
sigma = 1.0
stress_voltage = 2.0
voltage_exponent = 40.0
temperature = 398.0
target = 1e-4
ten_years = 10 * constants.Julian_year
ratio = chip_area_cm2 * 1e8 / test_area_um2
p16, p84 = ndtr(-1.0), ndtr(1.0)


def scaled_score(p, r):
    """Normal score z of the test-area law at failure fraction p of area r."""
    return ndtri(-np.expm1(np.log1p(-p) / r))


def scaled_time(p, r):
    return median_test * np.exp(sigma * scaled_score(p, r))


def score_from_log(log_probability):
    """Solve ln Phi(v) = log_probability, also far in the tail."""
    return brentq(lambda v: log_ndtr(v) - log_probability, -1e4, 8.0)


# Direct simulation: each chip is the minimum of many lognormal parts
rng = np.random.default_rng(12345)
n_chips, n_parts = 4000, int(round(ratio))
minima = []
for _ in range(n_chips // 250):
    minima.append(rng.standard_normal((250, n_parts)).min(axis=1))
simulated = np.sort(np.log(median_test) + sigma * np.concatenate(minima))
steps = np.arange(n_chips + 1) / n_chips


def empirical_distance(model):
    return max(np.max(steps[1:] - model), np.max(model - steps[:-1]))


z_sim = (simulated - np.log(median_test)) / sigma
distance_scaling = empirical_distance(-np.expm1(ratio * log_ndtr(-z_sim)))
noise_limit = 2 / np.sqrt(n_chips)
assert distance_scaling < noise_limit

# Lognormal fitted at chip area through its 16% and 50% points
median_chip = scaled_time(0.5, ratio)
t16_chip, t84_chip = scaled_time(p16, ratio), scaled_time(p84, ratio)
sigma_low = np.log(median_chip / t16_chip)
sigma_high = np.log(t84_chip / median_chip)
distance_fit = empirical_distance(
    ndtr((simulated - np.log(median_chip)) / sigma_low))
assert distance_fit > noise_limit

# Unequal spreads: the two lognormals must cross
mu, mu_chip = np.log(median_test), np.log(median_chip)
x_cross = (sigma * mu_chip - sigma_low * mu) / (sigma - sigma_low)
x_root = brentq(lambda x: log_ndtr((x - mu) / sigma)
                - log_ndtr((x - mu_chip) / sigma_low), mu - 20, mu)
assert abs(x_cross - x_root) < 1e-8
f_cross = ndtr((x_cross - mu) / sigma)
f_demanded = -np.expm1(ratio * np.log1p(-f_cross))
assert f_demanded > 100 * f_cross

# Equal spreads: the hazard ratio tends to one, not to r
shift = -scaled_score(0.5, ratio)
tail_z = np.array([10.0, 100.0, 1000.0])
hazard_ratio = log_ndtr(-(tail_z + shift)) / log_ndtr(-tail_z)
assert np.all(np.diff(hazard_ratio) < 0)
assert abs(hazard_ratio[-1] - 1 - 2 * shift / tail_z[-1]) < 1e-4


# Slopes of the probit plot of the minimum in its two tails
def minimum_score(z):
    log_survival = ratio * log_ndtr(-z)
    if log_survival < -np.log(2):
        return -score_from_log(log_survival)
    return score_from_log(np.log(-np.expm1(log_survival)))


def probit_slope(z, h=0.1):
    return (minimum_score(z + h) - minimum_score(z - h)) / (2 * h)


slope_early, slope_late = probit_slope(-35.0), probit_slope(50.0)
assert abs(slope_early - 1) < 0.02
assert abs(slope_late / np.sqrt(ratio) - 1) < 0.01


# Local Weibull slope of a lognormal
def local_slope(z):
    log_q = log_ndtr(-z)
    log_density = -z**2 / 2 - np.log(2 * np.pi) / 2
    return np.exp(log_density - log_q) / (sigma * -log_q)


for z in (-6.0, -2.0, 0.0, 3.0):
    h = 1e-4
    numeric = (np.log(-log_ndtr(-z - h)) - np.log(-log_ndtr(-z + h)))
    assert abs(numeric / (2 * h * sigma) / local_slope(z) - 1) < 1e-6
assert np.all(np.diff(local_slope(np.linspace(-30, 30, 1201))) < 0)

# Weibull law through the 16% and 50% points of the test capacitor
beta = np.log(np.log(2) / -np.log1p(-p16)) / sigma
eta = median_test / np.log(2)**(1 / beta)


def weibull_time(p, r):
    return eta * (-np.log1p(-p) / r)**(1 / beta)


for p in (target, 0.5, 0.99):
    log_t = brentq(lambda x: ratio * weibull_min.logsf(
        np.exp(x), beta, scale=eta) / np.log1p(-p) - 1, -25, 12)
    assert abs(log_t - np.log(weibull_time(p, ratio))) < 1e-8
percentiles = np.array([0.01, 0.5, 0.99])
shrink_lognormal = scaled_time(percentiles, 1) / scaled_time(percentiles, ratio)
shrink_weibull = weibull_time(0.5, 1) / weibull_time(0.5, ratio)
assert shrink_lognormal.max() / shrink_lognormal.min() > 2
z_grid = np.linspace(-8, 8, 16001)
weibull_cdf = weibull_min.cdf(median_test * np.exp(sigma * z_grid),
                              beta, scale=eta)
gap = np.max(np.abs(weibull_cdf - ndtr(z_grid)))
sample_size = (kstwobign.ppf(0.95) / gap)**2

# Chip lifetimes at the target failure fraction
life_test_law = scaled_time(target, ratio)
life_chip_law = median_chip * np.exp(sigma_low * ndtri(target))
life_weibull = weibull_time(target, ratio)
back_score = -score_from_log(-ratio * np.log(2))
back_median = median_chip * np.exp(sigma_low * back_score)


def voltage_limit(life, exponent=voltage_exponent):
    return stress_voltage * (life / ten_years)**(1 / exponent)


# Neglected effect: thickness shift shared by all parts of one chip
thickness_spread = 0.01
shared = voltage_exponent * thickness_spread
sigma_local = np.sqrt(sigma**2 - shared**2)
y = np.linspace(-9, 9, 3601)
weights = np.exp(-y**2 / 2) / np.sqrt(2 * np.pi) * (y[1] - y[0])


def shared_failure(x, r):
    return np.sum(weights * -np.expm1(
        r * log_ndtr(-(x - shared * y) / sigma_local)))


assert abs(shared_failure(-3.0, 1) / ndtr(-3.0 / sigma) - 1) < 1e-6


def shared_time(p):
    x = brentq(lambda v: np.log(shared_failure(v, ratio) / p), -12, 3)
    return median_test * np.exp(x)


# Neglected effect: clustering, a gamma-distributed hazard factor per chip
cluster = 2.0
mixed = quad(lambda g: gamma.pdf(g, cluster, scale=1 / cluster)
             * np.exp(-0.7 * g), 0, np.inf)[0]
assert abs(mixed - (1 + 0.7 / cluster)**(-cluster)) < 1e-7


def clustered_time(p):
    hazard = cluster * np.expm1(-np.log1p(-p) / cluster) / ratio
    f_test = -np.expm1(-cluster * np.log1p(hazard / cluster))
    return median_test * np.exp(sigma * ndtri(f_test))


# Neglected effects: temperature spread and extrinsic defects
activation_ev, temperature_spread = 0.7, 5.0
thermal_shift = (activation_ev * constants.e * temperature_spread
                 / (constants.k * temperature**2))
extrinsic_density = -np.log1p(-target) / chip_area_cm2

print(f"test area {test_area_um2:.0f} um2, chip area {chip_area_cm2} cm2")
print(f"area ratio r = {ratio:.0f}")
print(f"test median {median_test:.0f} s, log-spread sigma {sigma:.2f}")
print(f"stress {stress_voltage:.1f} V at {temperature:.0f} K")
print(f"voltage exponent {voltage_exponent:.0f}, target {target*1e6:.0f} ppm")
print(f"simulated chips: {n_chips}, parts in each: {n_parts}")
print(f"distance, simulation to scaling law: {distance_scaling:.4f}")
print(f"distance, simulation to fitted lognormal: {distance_fit:.4f}")
print(f"distance allowed for sampling noise: {noise_limit:.4f}")
print(f"chip 16%, 50%, 84% times: {t16_chip:.2f}, {median_chip:.2f},"
      f" {t84_chip:.2f} s")
print(f"chip log-spread from 16-50%: {sigma_low:.4f}")
print(f"chip log-spread from 50-84%: {sigma_high:.4f}")
print(f"crossing time of the two lognormals: {np.exp(x_cross):.3f} s")
print(f"failure fraction of both at crossing: {f_cross:.3e}")
print(f"chip fraction demanded there by scaling: {f_demanded:.3e}")
print(f"equal-sigma shift delta used in tail test: {shift:.4f}")
for z, value in zip(tail_z, hazard_ratio):
    print(f"cumulative hazard ratio at z = {z:.0f}: {value:.5f}")
print(f"probit slope of minimum at z = -35: {slope_early:.4f}")
print(f"probit slope of minimum at z = +50: {slope_late:.3f}")
print(f"square root of r: {np.sqrt(ratio):.1f}")
print(f"local Weibull slope at test median: {local_slope(0.0):.3f}")
print(f"local Weibull slope at chip median: {local_slope(-shift):.3f}")
print(f"fitted Weibull beta {beta:.4f}, scale time {eta:.1f} s")
for p, value in zip(percentiles, shrink_lognormal):
    print(f"lognormal test/chip time ratio at {100*p:.0f}%: {value:.2f}")
print(f"Weibull test/chip time ratio, all percentiles: {shrink_weibull:.1f}")
print(f"largest gap, test lognormal to Weibull: {gap:.4f}")
print(f"sample size where 5% KS distance equals gap: {sample_size:.0f}")
print(f"test-area fraction at chip target: {ndtr(scaled_score(target, ratio)):.3e}")
print(f"100 ppm chip life, lognormal at test area: {life_test_law:.3f} s")
print(f"100 ppm chip life, lognormal at chip area: {life_chip_law:.3f} s")
print(f"100 ppm chip life, Weibull: {life_weibull:.3e} s")
print(f"life ratio, chip lognormal / test lognormal:"
      f" {life_chip_law/life_test_law:.3f}")
print(f"life ratio, test lognormal / Weibull: {life_test_law/life_weibull:.0f}")
print(f"test median implied by chip lognormal: {back_median:.2e} s")
print(f"ten years: {ten_years:.4e} s")
print(f"10-year voltage, lognormal at test area:"
      f" {voltage_limit(life_test_law):.3f} V")
print(f"10-year voltage, lognormal at chip area:"
      f" {voltage_limit(life_chip_law):.3f} V")
print(f"10-year voltage, Weibull: {voltage_limit(life_weibull):.3f} V")
print(f"test-area lognormal, exponent 35 and 45:"
      f" {voltage_limit(life_test_law, 35):.3f},"
      f" {voltage_limit(life_test_law, 45):.3f} V")
print(f"thickness spread {100*thickness_spread:.0f}%:"
      f" shared log-time spread {shared:.2f}")
print(f"shared thickness: chip median {shared_time(0.5):.2f} s,"
      f" 100 ppm {shared_time(target):.3f} s")
print(f"clustering parameter {cluster:.0f}: chip median"
      f" {clustered_time(0.5):.2f} s, 100 ppm {clustered_time(target):.3f} s")
print(f"{temperature_spread:.0f} K spread, {activation_ev} eV:"
      f" log-time shift {thermal_shift:.3f}")
print(f"extrinsic density using whole target: {extrinsic_density:.4f} per cm2")
print("OK")
```

Printed output:

```
test area 100 um2, chip area 0.01 cm2
area ratio r = 10000
test median 1000 s, log-spread sigma 1.00
stress 2.0 V at 398 K
voltage exponent 40, target 100 ppm
simulated chips: 4000, parts in each: 10000
distance, simulation to scaling law: 0.0086
distance, simulation to fitted lognormal: 0.0821
distance allowed for sampling noise: 0.0316
chip 16%, 50%, 84% times: 15.90, 22.13, 28.38 s
chip log-spread from 16-50%: 0.3306
chip log-spread from 50-84%: 0.2487
crossing time of the two lognormals: 3.371 s
failure fraction of both at crossing: 6.262e-09
chip fraction demanded there by scaling: 6.262e-05
equal-sigma shift delta used in tail test: 3.8106
cumulative hazard ratio at z = 10: 1.85823
cumulative hazard ratio at z = 100: 1.07759
cumulative hazard ratio at z = 1000: 1.00764
probit slope of minimum at z = -35: 1.0076
probit slope of minimum at z = +50: 99.847
square root of r: 100.0
local Weibull slope at test median: 1.151
local Weibull slope at chip median: 4.046
fitted Weibull beta 1.3894, scale time 1301.9 s
lognormal test/chip time ratio at 1%: 11.31
lognormal test/chip time ratio at 50%: 45.18
lognormal test/chip time ratio at 99%: 281.47
Weibull test/chip time ratio, all percentiles: 756.8
largest gap, test lognormal to Weibull: 0.0967
sample size where 5% KS distance equals gap: 197
test-area fraction at chip target: 1.000e-08
100 ppm chip life, lognormal at test area: 3.654 s
100 ppm chip life, lognormal at chip area: 6.473 s
100 ppm chip life, Weibull: 2.273e-03 s
life ratio, chip lognormal / test lognormal: 1.772
life ratio, test lognormal / Weibull: 1607
test median implied by chip lognormal: 1.75e+18 s
ten years: 3.1558e+08 s
10-year voltage, lognormal at test area: 1.267 V
10-year voltage, lognormal at chip area: 1.285 V
10-year voltage, Weibull: 1.053 V
test-area lognormal, exponent 35 and 45: 1.187, 1.332 V
thickness spread 1%: shared log-time spread 0.40
shared thickness: chip median 29.66 s, 100 ppm 3.657 s
clustering parameter 2: chip median 23.14 s, 100 ppm 3.654 s
5 K spread, 0.7 eV: log-time shift 0.256
extrinsic density using whole target: 0.0100 per cm2
OK
```
